**RPAx frequencies and the triplet instability of H2 in STO-3G**

With orbital gap Δ, J = (gg|uu) and K = (gu|gu), where g is the occupied and u the empty orbital, the roots are ω_S² = (Δ − J + K)(Δ − J + 3K) and ω_T² = (Δ − J + K)(Δ − J − K). The program asserts that these agree with the full spin-orbital RPA matrix at three bond lengths before the instability, and with direct time propagation at 1.4 bohr (both roots) and 3.0 bohr (triplet). It locates the zero of ω_T at R* = 2.18 bohr (1.15 Å) and asserts that the numerical curvature of the determinant energy vanishes at the same length. It also asserts that a self-consistent UHF calculation at 3.0 bohr lies below RHF by the derived amount, and that at 1.8 bohr it falls back to RHF. Further assertions cover the second-order limit of the correlation energy, its finite end value and its diverging slope at R*. The output shows the plasmon-formula energy reaching −0.164 hartree at R*, against −0.047 hartree from full CI in the same basis, and having no real value beyond. The variant that contains the singlet root alone stays real at all printed bond lengths, up to 4.0 bohr.

## Verification by program

```python
"""
RPAx (time-dependent Hartree-Fock) for H2 in the STO-3G minimal basis.

Result under test, with g = occupied and u = empty orbital,
gap = eps_u - eps_g, J = (gg|uu), K = (gu|gu):
    omega_S^2 = (gap - J + K) (gap - J + 3K)      singlet
    omega_T^2 = (gap - J + K) (gap - J - K)       triplet, threefold
    E_c = [(omega_S - A_S) + 3 (omega_T - A_T)] / 4
The triplet root vanishes at the bond length R* where gap = J + K.
There E_c ends at a finite value with infinite slope; beyond R* it is
not real.  A and B are the usual RPA matrices (one number per channel).
All quantities are in Hartree atomic units unless a label says otherwise.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from pyscf import gto, scf, mp


def molecule(R):
    return gto.M(atom=[["H", (0.0, 0.0, 0.0)], ["H", (0.0, 0.0, R)]],
                 unit="Bohr", basis="sto-3g", verbose=0)


def model(R):
    """Integrals over the symmetry orbitals and the closed RPAx formulas."""
    mol = molecule(R)
    S = mol.intor("int1e_ovlp")[0, 1]
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    C = np.array([[1.0, 1.0], [1.0, -1.0]])
    C = C / np.sqrt(2 * np.array([1 + S, 1 - S]))
    h = C.T @ core @ C
    eri = np.einsum("abcd,ai,bj,ck,dl->ijkl",
                    mol.intor("int2e").reshape(2, 2, 2, 2), C, C, C, C)
    m = SimpleNamespace(R=R, h=h, eri=eri, hg=h[0, 0], hu=h[1, 1])
    m.Jgg, m.Juu = eri[0, 0, 0, 0], eri[1, 1, 1, 1]
    m.J, m.K = eri[0, 0, 1, 1], eri[0, 1, 0, 1]
    m.eg = m.hg + m.Jgg
    m.eu = m.hu + 2 * m.J - m.K
    m.gap = m.eu - m.eg
    m.e_rhf = 2 * m.hg + m.Jgg + 1 / R
    m.AS, m.BS = m.gap + 2 * m.K - m.J, m.K
    m.AT, m.BT = m.gap - m.J, -m.K
    m.minus = m.gap - m.J + m.K          # A - B, common to both channels
    m.plusS = m.gap - m.J + 3 * m.K      # A + B, singlet
    m.plusT = m.gap - m.J - m.K          # A + B, triplet
    m.wS2, m.wT2 = m.minus * m.plusS, m.minus * m.plusT
    return m


def plasmon_energy(gap, J, K, strength=1.0):
    """RPAx correlation energy with the interaction scaled by strength."""
    j, k = strength * J, strength * K
    wS = np.sqrt((gap - j + k) * (gap - j + 3 * k))
    wT = np.sqrt((gap - j + k) * (gap - j - k))
    return 0.25 * ((wS - (gap + 2 * k - j)) + 3 * (wT - (gap - j)))


def ec_rpax(R):
    m = model(R)
    return plasmon_energy(m.gap, m.J, m.K)


def spin_orbital_matrices(m, strength=1.0):
    """A, B and the bare Coulomb matrix for the four excitations
    (occupied spin s -> virtual spin t), from antisymmetrised integrals."""
    pairs = [(s, t) for s in (0, 1) for t in (0, 1)]
    A, B, V = np.zeros((4, 4)), np.zeros((4, 4)), np.zeros((4, 4))
    e = m.eri
    for i, (s, t) in enumerate(pairs):
        for j, (s2, t2) in enumerate(pairs):
            direct = (s == t) * (s2 == t2)
            V[i, j] = direct * e[1, 0, 0, 1]
            A[i, j] = (i == j) * m.gap + strength * (
                V[i, j] - (t == t2) * (s == s2) * e[1, 1, 0, 0])
            B[i, j] = strength * (direct * e[1, 0, 1, 0]
                                  - (t == s2) * (t2 == s) * e[1, 0, 1, 0])
    return A, B, V


def spin_orbital_roots(m):
    A, B, _ = spin_orbital_matrices(m)
    w = np.linalg.eigvals(np.block([[A, B], [-B, -A]]))
    w = np.sort(w.real)[-4:]
    return w, 0.25 * (w.sum() - np.trace(A))


def two_electron_hamiltonian(m):
    """Full Hamiltonian for one up-spin and one down-spin electron."""
    one = np.eye(2)
    return (np.kron(m.h, one) + np.kron(one, m.h)
            + m.eri.transpose(0, 2, 1, 3).reshape(4, 4)
            + np.eye(4) / m.R)


def propagate(m, sign, time, steps=600, kick=1e-4):
    """Time-dependent Hartree-Fock from a small real orbital displacement.
    With one electron per spin, self-Coulomb and exchange cancel, so each
    electron moves in the core field plus the field of the other one.
    sign = +1 displaces both spins alike, -1 oppositely."""
    c = np.array([[1, kick], [1, sign * kick]], dtype=complex)
    c /= np.sqrt(1 + kick**2)

    def rate(c):
        out = np.empty_like(c)
        for s in (0, 1):
            o = c[1 - s]
            field = np.einsum("pqrs,r,s->pq", m.eri, o.conj(), o)
            out[s] = -1j * (m.h + field) @ c[s]
        return out

    def signal(c):
        q = (c[:, 0].conj() * c[:, 1]).real
        return q[0] + sign * q[1]

    start, dt = signal(c), time / steps
    for _ in range(steps):
        k1 = rate(c)
        k2 = rate(c + dt / 2 * k1)
        k3 = rate(c + dt / 2 * k2)
        k4 = rate(c + dt * k3)
        c = c + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    return signal(c) / start


def curvature(R, step=1e-3):
    """Second derivative of the determinant energy when the up-spin and
    down-spin orbitals are rotated by +theta and -theta."""
    H = two_electron_hamiltonian(model(R))

    def energy(theta):
        up = np.array([np.cos(theta), np.sin(theta)])
        down = np.array([np.cos(theta), -np.sin(theta)])
        v = np.kron(up, down)
        return v @ H @ v
    return (energy(step) - 2 * energy(0.0) + energy(-step)) / step**2


def singlet_only_energy(m):
    """Coupling-strength integral with bare Coulomb contraction."""
    def integrand(x):
        return np.sqrt((m.gap - x * (m.J - m.K))
                       / (m.gap + x * (3 * m.K - m.J))) - 1
    return m.K * quad(integrand, 0, 1, epsabs=1e-12)[0]


def symmetric_power(M, power):
    w, U = np.linalg.eigh(M)
    return (U * w**power) @ U.T


def uhf_energy(R):
    mf = scf.UHF(molecule(R))
    mf.conv_tol, mf.max_cycle = 1e-12, 200
    return mf.kernel(dm0=np.array([np.diag([1.0, 0.0]),
                                   np.diag([0.0, 1.0])]))


# ---- reference state and second-order limit against pyscf
m14 = model(1.4)
rhf = scf.RHF(molecule(1.4))
rhf.conv_tol = 1e-12
rhf.kernel()
assert abs(rhf.e_tot - m14.e_rhf) < 1e-8
assert np.allclose(rhf.mo_energy, [m14.eg, m14.eu], atol=1e-6)
mp2 = mp.MP2(rhf).kernel()[0]
assert abs(mp2 + m14.K**2 / (2 * m14.gap)) < 1e-7
weak = 1e-3   # remaining deviation is of first order in this strength
ratio = plasmon_energy(m14.gap, m14.J, m14.K, weak) / (weak**2 * mp2)
assert abs(ratio - 1) < 5e-3

# ---- closed formulas against the spin-orbital RPA matrix
for R in (1.0, 1.4, 1.8):
    m = model(R)
    roots, energy = spin_orbital_roots(m)
    closed = np.sort([np.sqrt(m.wS2)] + 3 * [np.sqrt(m.wT2)])
    assert np.allclose(roots, closed, atol=1e-7)
    assert abs(energy - ec_rpax(R)) < 1e-7

# ---- critical bond length by two roads
R_star = brentq(lambda R: model(R).plusT, 1.4, 4.0, xtol=1e-13)
R_curv = brentq(curvature, 1.4, 4.0, xtol=1e-10)
assert abs(R_star - R_curv) < 1e-4
assert abs(curvature(1.4) - 4 * m14.plusT) < 1e-4
star = model(R_star)

# ---- one crossing only, singlet real, exact triplet gap positive
for R in np.arange(0.8, 8.01, 0.1):
    m = model(R)
    assert m.minus > 0 and m.plusS > 0
    assert (m.plusT > 0) == (R < R_star)
    levels = np.linalg.eigvalsh(two_electron_hamiltonian(m))
    triplet = m.hg + m.hu + m.J - m.K + 1 / R
    assert abs(levels[1] - triplet) < 1e-10 and levels[1] > levels[0]

# ---- real-time motion: oscillation before R*, growth beyond it
m30 = model(3.0)
t_end = 6.0
growth = np.sqrt(-m30.wT2)
sig_S = propagate(m14, +1, t_end)
sig_T = propagate(m14, -1, t_end)
sig_U = propagate(m30, -1, t_end)
assert abs(sig_S - np.cos(np.sqrt(m14.wS2) * t_end)) < 1e-5
assert abs(sig_T - np.cos(np.sqrt(m14.wT2) * t_end)) < 1e-5
assert abs(sig_U - np.cosh(growth * t_end)) < 1e-5

# ---- UHF branches off only beyond R*
Q30 = m30.Jgg + m30.Juu - 2 * m30.J + 4 * m30.K
lowering = m30.plusT**2 / Q30
uhf_lowering = m30.e_rhf - uhf_energy(3.0)
assert abs(uhf_lowering - lowering) < 1e-7
assert abs(uhf_energy(1.8) - model(1.8).e_rhf) < 1e-7

# ---- behaviour at the end point
slope_M = -(model(R_star + 1e-4).plusT - model(R_star - 1e-4).plusT) / 2e-4
near = model(R_star - 1e-4)
root_coeff = np.sqrt(2 * star.K * slope_M)
assert slope_M > 0
assert abs(np.sqrt(near.wT2) / (root_coeff * 1e-2) - 1) < 1e-3
ec_end = 0.25 * (np.sqrt(star.wS2) - star.AS) - 0.75 * star.K
assert abs(spin_orbital_roots(model(R_star - 1e-10))[1] - ec_end) < 1e-4


def ec_slope(distance):
    d = distance / 100
    R = R_star - distance
    return (ec_rpax(R + d) - ec_rpax(R - d)) / (2 * d)


assert abs(ec_slope(1e-5) * np.sqrt(1e-5) / (-0.375 * root_coeff) - 1) < 1e-2

# ---- singlet-only energy against its spin-orbital trace
m18 = model(1.8)
nodes, weights = np.polynomial.legendre.leggauss(12)
trace_energy = 0.0
for x, wt in zip((nodes + 1) / 2, weights / 2):
    A, B, V = spin_orbital_matrices(m18, x)
    half = symmetric_power(A - B, 0.5)
    P = half @ symmetric_power(half @ (A + B) @ half, -0.5) @ half
    trace_energy += 0.5 * wt * np.trace(V @ (P - np.eye(4)))
assert abs(trace_energy - singlet_only_energy(m18)) < 1e-8


def exact_ec(m):
    return np.linalg.eigvalsh(two_electron_hamiltonian(m))[0] - m.e_rhf


# ---- printed results
print("H2, STO-3G; energies in hartree, lengths in bohr")
print("At R = 1.4 bohr:")
print(f"h_g = {m14.hg:.4f}  h_u = {m14.hu:.4f}")
print(f"J_gg = {m14.Jgg:.4f}  J_uu = {m14.Juu:.4f}")
print(f"J = {m14.J:.4f}  K = {m14.K:.4f}")
print(f"eps_g = {m14.eg:.4f}  eps_u = {m14.eu:.4f}  gap = {m14.gap:.4f}")
print(f"A_S = {m14.AS:.4f}  B_S = {m14.BS:.4f}")
print(f"A_T = {m14.AT:.4f}  B_T = {m14.BT:.4f}")
print(f"omega_S = {np.sqrt(m14.wS2):.4f}  omega_T = {np.sqrt(m14.wT2):.4f}")
print(f"E_RHF = {m14.e_rhf:.5f}  E_c MP2 = {mp2:.5f}")
print(f"E_c RPAx = {ec_rpax(1.4):.5f}  E_c full CI = {exact_ec(m14):.5f}")
print(f"weak-coupling ratio RPAx/MP2 at strength {weak}: {ratio:.5f}")
print("R | A-B | A_T+B_T | omega_S | omega_T | full-CI triplet gap")
table = (1.0, 1.4, 1.8, 2.0, 2.2, 2.4, 3.0, 4.0, 6.0, 8.0)
for R in table:
    m = model(R)
    lev = np.linalg.eigvalsh(two_electron_hamiltonian(m))
    wT = f"{np.sqrt(abs(m.wT2)):.4f}" + ("i" if m.wT2 < 0 else " ")
    print(f"{R:.1f} | {m.minus:.4f} | {m.plusT:.4f} | "
          f"{np.sqrt(m.wS2):.4f} | {wT} | {lev[1] - lev[0]:.5f}")
print("R | E_c RPAx | E_c singlet-only | E_c full CI")
for R in (1.0, 1.4, 1.8, 2.0, 2.2, 2.4, 3.0, 4.0):
    m = model(R)
    ec = f"{ec_rpax(R):.5f}" if m.wT2 >= 0 else "not real"
    print(f"{R:.1f} | {ec} | {singlet_only_energy(m):.5f} | "
          f"{exact_ec(m):.5f}")
angstrom = constants.physical_constants["Bohr radius"][0] * 1e10
print(f"R* = {R_star:.5f} bohr = {R_star * angstrom:.5f} angstrom")
print(f"R* from energy curvature = {R_curv:.5f} bohr")
print(f"at R*: gap = {star.gap:.5f}  J = {star.J:.5f}  K = {star.K:.5f}")
print(f"at R*: omega_S = {np.sqrt(star.wS2):.5f}  A_S = {star.AS:.5f}")
print(f"at R*: E_c RPAx = {ec_end:.5f}  full CI = {exact_ec(star):.5f}")
print(f"at R*: E_c singlet-only = {singlet_only_energy(star):.5f}")
print(f"s = -d(A_T+B_T)/dR at R* = {slope_M:.5f} hartree/bohr")
print(f"sqrt(2 K s) = {root_coeff:.5f} hartree/bohr^(1/2)")
for d in (1e-2, 1e-4):
    print(f"dE_c/dR at R*-{d:g} bohr = {ec_slope(d):.3f} hartree/bohr")
print(f"time signals at t = {t_end} a.u., relative to t = 0:")
print(f"R = 1.4: singlet {sig_S:.5f}, triplet {sig_T:.5f}")
print(f"R = 3.0: triplet {sig_U:.5f}; cosh = {np.cosh(growth*t_end):.5f}")
print(f"R = 3.0: Q = {Q30:.5f}, M^2/Q = {lowering:.5f}")
print(f"R = 3.0: RHF minus UHF energy = {uhf_lowering:.5f}")
print(f"R = 3.0: size of imaginary part of E_c = {0.75 * growth:.5f}")
print("every check passed")
```

Running it gives:

```
H2, STO-3G; energies in hartree, lengths in bohr
At R = 1.4 bohr:
h_g = -1.2528  h_u = -0.4756
J_gg = 0.6746  J_uu = 0.6975
J = 0.6636  K = 0.1813
eps_g = -0.5782  eps_u = 0.6703  gap = 1.2485
A_S = 0.9474  B_S = 0.1813
A_T = 0.5849  B_T = -0.1813
omega_S = 0.9299  omega_T = 0.5561
E_RHF = -1.11671  E_c MP2 = -0.01316
E_c RPAx = -0.02597  E_c full CI = -0.02056
weak-coupling ratio RPAx/MP2 at strength 0.001: 1.00046
R | A-B | A_T+B_T | omega_S | omega_T | full-CI triplet gap
1.0 | 1.0860 | 0.7455 | 1.2446 | 0.8998  | 0.92871
1.4 | 0.7662 | 0.4036 | 0.9299 | 0.5561  | 0.60547
1.8 | 0.5545 | 0.1669 | 0.7228 | 0.3042  | 0.39257
2.0 | 0.4747 | 0.0737 | 0.6448 | 0.1870  | 0.31353
2.2 | 0.4070 | -0.0078 | 0.5784 | 0.0564i | 0.24787
2.4 | 0.3491 | -0.0797 | 0.5212 | 0.1668i | 0.19351
3.0 | 0.2197 | -0.2505 | 0.3894 | 0.2346i | 0.08448
4.0 | 0.0989 | -0.4314 | 0.2494 | 0.2065i | 0.01645
6.0 | 0.0160 | -0.5920 | 0.1001 | 0.0975i | 0.00035
8.0 | 0.0017 | -0.6479 | 0.0331 | 0.0330i | 0.00000
R | E_c RPAx | E_c singlet-only | E_c full CI
1.0 | -0.01487 | -0.01015 | -0.01297
1.4 | -0.02597 | -0.01491 | -0.02056
1.8 | -0.04875 | -0.02120 | -0.03186
2.0 | -0.07300 | -0.02499 | -0.03933
2.2 | not real | -0.02924 | -0.04825
2.4 | not real | -0.03397 | -0.05879
3.0 | not real | -0.05073 | -0.09988
4.0 | not real | -0.08405 | -0.18270
R* = 2.17969 bohr = 1.15344 angstrom
R* from energy curvature = 2.17970 bohr
at R*: gap = 0.80679  J = 0.60007  K = 0.20672
at R*: omega_S = 0.58470  A_S = 0.62016
at R*: E_c RPAx = -0.16391  full CI = -0.04728
at R*: E_c singlet-only = -0.02879
s = -d(A_T+B_T)/dR at R* = 0.38695 hartree/bohr
sqrt(2 K s) = 0.39998 hartree/bohr^(1/2)
dE_c/dR at R*-0.01 bohr = -1.266 hartree/bohr
dE_c/dR at R*-0.0001 bohr = -14.745 hartree/bohr
time signals at t = 6.0 a.u., relative to t = 0:
R = 1.4: singlet 0.76248, triplet -0.98103
R = 3.0: triplet 2.16558; cosh = 2.16558
R = 3.0: Q = 0.95461, M^2/Q = 0.06574
R = 3.0: RHF minus UHF energy = 0.06574
R = 3.0: size of imaginary part of E_c = 0.17596
every check passed
```
